# The Riccati Equation and Exact Two-Component Decoupling of the Dirac Hamiltonian: test program

```python
"""
Result under test: for D = [[V, c*pi], [c*pi, V - 2*m*c^2]], pi = sigma.p,
the electronic subspace is {(phi, X phi)}, where
    2*m*c^2*X = c*pi - [X,V] - X*c*pi*X,
and the exact electronic Hamiltonian is
    h = R [V + c*pi*X + X^+*c*pi + X^+*(V-2*m*c^2)*X] R,
    R = (1 + X^+ X)^(-1/2).
V(z) is an asymmetric layer potential; kx is the conserved momentum along x.
Units: hbar = m = 1, and c = 1 except in the large-c tests.
Energies are relative to the rest energy. All operators are matrices on a
periodic Fourier grid in z, with two spin components per grid point.
"""
import numpy as np
from scipy.linalg import eigh, eigvals, inv, norm, solve_sylvester
from scipy.constants import physical_constants

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
S0 = np.eye(2)
mass = 1.0
depth, width, kx_main = 0.6, 1.5, 0.5


def dagger(a):
    return a.conj().T


def spectral(a):
    return norm(a, 2)


def hermitian_function(a, f):
    w, u = eigh(a)
    return (u * f(w)) @ dagger(u)


def layer(z):
    """Potential and its first two analytic derivatives."""
    v, v1, v2 = np.zeros_like(z), np.zeros_like(z), np.zeros_like(z)
    for strength, center in ((1.0, 0.0), (0.5, 1.5)):
        s = z / width - center
        g = -depth * strength * np.exp(-s**2)
        v += g
        v1 += -2 * s * g / width
        v2 += (4 * s**2 - 2) * g / width**2
    return v, v1, v2


def operators(n, length, kx):
    z = (np.arange(n) - n // 2) * length / n
    k = 2 * np.pi * np.fft.fftfreq(n, d=length / n)
    waves = np.exp(1j * np.outer(z, k)) / np.sqrt(n)
    p = (waves * k) @ dagger(waves)
    p = (p + dagger(p)) / 2
    pi = np.kron(SX, kx * np.eye(n)) + np.kron(SZ, p)
    return z, p, pi, np.kron(S0, np.diag(layer(z)[0]))


def dirac(pi, V, c, m=mass):
    one = np.eye(len(V))
    return np.block([[V, c * pi], [c * pi, V - 2 * m * c**2 * one]])


def coupling_from_eigenvectors(D):
    M = len(D) // 2
    e, u = eigh(D)
    return e, u, u[M:, M:] @ inv(u[:M, M:])


def riccati_residual(X, pi, V, c):
    return (c * pi - (X @ V - V @ X) - X @ (c * pi) @ X
            - 2 * mass * c**2 * X)


def free_coupling(pi, c):
    return hermitian_function(
        pi, lambda q: c * q / (mass * c**2
                               + np.sqrt(mass**2 * c**4 + c**2 * q**2)))


def numerator(X, pi, V, c):
    one = np.eye(len(V))
    return (V + c * pi @ X + dagger(X) @ (c * pi)
            + dagger(X) @ (V - 2 * mass * c**2 * one) @ X)


def decoupled(X, pi, V, c):
    metric = np.eye(len(V)) + dagger(X) @ X
    R = hermitian_function(metric, lambda w: w**-0.5)
    return R @ numerator(X, pi, V, c) @ R, R


# Main example: direct diagonalization
c = 1.0
n, length = 91, 30.0
z, p, pi, V = operators(n, length, kx_main)
M = 2 * n
one = np.eye(M)
D = dirac(pi, V, c)
energies, vectors, X_direct = coupling_from_eigenvectors(D)
positive = energies[M:]
v_min, v_max = np.diag(V).real.min(), np.diag(V).real.max()
assert v_max - v_min < 2 * mass * c**2
assert energies[M - 1] <= v_max - 2 * mass * c**2 + 1e-10
assert positive[0] >= v_min - 1e-10

# The inequality that opens the gap, at its midpoint
lam = (v_min + v_max - 2 * mass * c**2) / 2
delta = min(v_min - lam, lam - v_max + 2 * mass * c**2)
J = np.diag(np.r_[np.ones(M), -np.ones(M)])
JD = J @ (D - lam * np.eye(2 * M))
assert eigh((JD + dagger(JD)) / 2, eigvals_only=True)[0] > delta - 1e-10

# Newton solution of the Riccati equation, without Dirac eigenvectors
X = free_coupling(pi, c)
X_free = X.copy()
newton_steps = 0
initial_residual = spectral(riccati_residual(X, pi, V, c))
for _ in range(15):
    F = riccati_residual(X, pi, V, c)
    if spectral(F) < 1e-11:
        break
    left = V - 2 * mass * c**2 * one - X @ (c * pi)
    right = -(V + c * pi @ X)
    X = X + solve_sylvester(left, right, -F)
    newton_steps += 1
final_residual = spectral(riccati_residual(X, pi, V, c))
coupling_difference = spectral(X - X_direct)
assert final_residual < 1e-9
assert coupling_difference < 1e-9
assert spectral(riccati_residual(X_direct, pi, V, c)) < 1e-9
assert spectral(X) < 1
commutator = X @ V - V @ X
wrong_sign = spectral(riccati_residual(X_direct, pi, V, c) + 2 * commutator)
assert wrong_sign > 1e-2

# Exact Hamiltonian, its two forms, and complete block diagonalization
h, R = decoupled(X, pi, V, c)
metric = one + dagger(X) @ X
root = hermitian_function(metric, np.sqrt)
unrenormalized = V + c * pi @ X
assert spectral(h - root @ unrenormalized @ R) < 1e-9
assert spectral(h - dagger(h)) < 1e-9
h_energies = eigh((h + dagger(h)) / 2, eigvals_only=True)
spectrum_difference = np.max(np.abs(h_energies - positive))
assert spectrum_difference < 1e-9
R_lower = hermitian_function(one + X @ dagger(X), lambda w: w**-0.5)
U = np.block([[R, -dagger(X) @ R_lower], [X @ R, R_lower]])
assert spectral(dagger(U) @ U - np.eye(2 * M)) < 1e-10
blocks = dagger(U) @ D @ U
off_block = spectral(blocks[M:, :M])
assert off_block < 1e-9
assert np.max(np.abs(eigh(blocks[M:, M:], eigvals_only=True)
                     - energies[:M])) < 1e-9

# Every level is double: diag(sigma_y, -sigma_y) separates the partners
label = np.kron(np.kron(SZ, SY), np.eye(n))
assert spectral(label @ D - D @ label) < 1e-10
sector_energies, sector_vectors = [], []
for sign in (1, -1):
    same = np.array([[1.0], [sign * 1j]]) / np.sqrt(2)
    opposite = same.conj()
    basis = np.block([
        [np.kron(same, np.eye(n)), np.zeros((M, n))],
        [np.zeros((M, n)), np.kron(opposite, np.eye(n))]])
    e_s, u_s = eigh(dagger(basis) @ D @ basis)
    sector_energies.append(e_s)
    sector_vectors.append(basis @ u_s)
sector_difference = np.max(np.abs(sector_energies[0] - sector_energies[1]))
assert sector_difference < 1e-9
pair_splitting = positive[1] - positive[0]
next_spacing = positive[2] - positive[0]
assert pair_splitting < 1e-10 and next_spacing > 1e-3

# The in-plane momentum acts as an increase of the mass
larger_mass = np.sqrt(mass**2 + kx_main**2 / c**2)
_, _, pi_zero, V_zero = operators(n, length, 0.0)
e_mass = eigh(dirac(pi_zero, V_zero, c, larger_mass),
              eigvals_only=True) + (larger_mass - mass) * c**2
mass_difference = np.max(np.abs(e_mass - energies))
assert mass_difference < 1e-9

# Role of the renormalization factor
upper = vectors[:M, M:]
eta = root @ upper
assert spectral(dagger(eta) @ eta - one) < 1e-9
assert spectral(h @ eta - eta * positive) < 1e-8
sector_upper = sector_vectors[0][:M, n:]
unit_upper = sector_upper / np.linalg.norm(sector_upper, axis=0)
largest_overlap = np.max(np.abs(dagger(unit_upper[:, :1])
                                @ unit_upper[:, 1:]))
assert largest_overlap > 1e-4
nonhermitian = spectral(unrenormalized - dagger(unrenormalized))
assert nonhermitian > 1e-3
small_weights = [norm(s[M:, n])**2 for s in sector_vectors]
assert abs(small_weights[0] - small_weights[1]) < 1e-9
no_factor = eigh(numerator(X, pi, V, c), eigvals_only=True)[0]
free_X_level = eigh(decoupled(X_free, pi, V, c)[0], eigvals_only=True)[0]
assert abs(no_factor - positive[0]) > 1e-4
assert abs(free_X_level - positive[0]) > 1e-6

# Another Riccati solution: exchange one electronic and one negative state
electronic = np.hstack([s[:, n:] for s in sector_vectors])
negative = sector_vectors[0][:, :n]
weights = (inv(electronic[:M]) @ negative[:M])[0]
j = int(np.argmax(np.abs(weights)))
mixed = electronic.copy()
mixed[:, 0] = negative[:, j]
X_other = mixed[M:] @ inv(mixed[:M])
other_norm = spectral(X_other)
other_residual = (spectral(riccati_residual(X_other, pi, V, c))
                  / (spectral(c * pi) * other_norm**2))
other_lowest = np.min(eigvals(V + c * pi @ X_other).real)
assert other_residual < 1e-10
assert other_norm > 1
assert abs(other_lowest - sector_energies[0][j]) < 1e-6

# Free particle: eigenvectors against the closed forms
zero = np.zeros_like(V)
_, _, X_zero = coupling_from_eigenvectors(dirac(pi, zero, c))
assert spectral(X_zero - X_free) < 1e-10
h_zero = decoupled(X_zero, pi, zero, c)[0]
kinetic = hermitian_function(
    pi, lambda q: np.sqrt(mass**2 * c**4 + c**2 * q**2) - mass * c**2)
assert spectral(h_zero - kinetic) < 1e-9

# A larger and finer grid
n2, length2 = 125, 36.0
_, _, pi2, V2 = operators(n2, length2, kx_main)
e2 = eigh(dirac(pi2, V2, c), eigvals_only=True)[2 * n2:]
grid_change = np.max(np.abs(e2[:2] - positive[:2]))
assert grid_change < 1e-8

# Large-c expansions, with explicit derivatives of V in the Hamiltonian
_, dV, d2V = layer(z)
p_squared = np.kron(S0, p @ p + kx_main**2 * np.eye(n))
smooth = np.kron(np.array([1.0, 0.5j]), np.exp(-(z / 2)**2))
smooth = smooth / norm(smooth)
coupling_errors, energy_errors = [], []
action_errors, no_spin_orbit_errors = [], []
large_c = (20.0, 40.0)
for cl in large_c:
    el, _, Xl = coupling_from_eigenvectors(dirac(pi, V, cl))
    series_X = (pi / (2 * mass * cl)
                - (pi @ V - V @ pi) / (4 * mass**2 * cl**3)
                - pi @ pi @ pi / (8 * mass**3 * cl**3))
    coupling_errors.append(norm((Xl - series_X) @ smooth))
    spin_orbit = (kx_main * np.kron(SY, np.diag(dV))
                  / (4 * mass**2 * cl**2))
    series_h = (V + p_squared / (2 * mass)
                - p_squared @ p_squared / (8 * mass**3 * cl**2)
                + np.kron(S0, np.diag(d2V)) / (8 * mass**2 * cl**2)
                + spin_orbit)
    es = eigh(series_h, eigvals_only=True)
    energy_errors.append(abs(np.mean(el[M:M + 2]) - np.mean(es[:2])))
    difference = (decoupled(Xl, pi, V, cl)[0] - series_h) @ smooth
    action_errors.append(norm(difference))
    no_spin_orbit_errors.append(norm(difference + spin_orbit @ smooth))
coupling_ratio = coupling_errors[0] / coupling_errors[1]
energy_ratio = energy_errors[0] / energy_errors[1]
action_ratio = action_errors[0] / action_errors[1]
no_spin_orbit_ratio = no_spin_orbit_errors[0] / no_spin_orbit_errors[1]
# Tolerances allow for the next order, smaller by about (momentum/c)^2.
assert abs(coupling_ratio - 32) < 1.0
assert abs(energy_ratio - 16) < 0.5
assert abs(action_ratio - 16) < 0.5
assert abs(no_spin_orbit_ratio - 4) < 0.2

keV = 1000 * physical_constants[
    'electron mass energy equivalent in MeV'][0]
print("Natural units: energy mc^2, length hbar/(mc), momentum mc")
print(f"first well depth parameter = {depth:.3f} mc^2")
print(f"second well depth parameter = {depth/2:.3f} mc^2")
print(f"Gaussian width parameter = {width:.3f} hbar/(mc)")
print(f"second well center = {1.5*width:.3f} hbar/(mc)")
print(f"in-plane momentum = {kx_main:.3f} mc")
print(f"grid points = {n}, period = {length:.1f} hbar/(mc)")
print(f"potential minimum on grid = {v_min:.6f} mc^2")
print(f"top negative-energy level = {energies[M-1]:.6f} mc^2")
print(f"gap-inequality constant at midpoint = {delta:.6f} mc^2")
print(f"Newton steps = {newton_steps}")
print(f"initial Riccati residual norm = {initial_residual:.6f} mc^2")
print(f"final Riccati residual norm = {final_residual:.1e} mc^2")
print(f"X: Newton minus eigenvectors, norm = {coupling_difference:.1e}")
print(f"norm of X = {spectral(X):.6f}")
print(f"norm of [X,V] = {spectral(commutator):.6f} mc^2")
print(f"residual with wrong commutator sign = {wrong_sign:.6f} mc^2")
print(f"lowest exact level (double) = {positive[0]:.8f} mc^2")
print(f"lowest exact level (double) = {positive[0]*keV:.4f} keV")
print(f"next distinct level = {positive[2]:.8f} mc^2")
print(f"lowest level from h = {h_energies[0]:.8f} mc^2")
print(f"largest spectrum difference = {spectrum_difference:.1e} mc^2")
print(f"off-diagonal block norm = {off_block:.1e} mc^2")
print(f"splitting of lowest pair = {abs(pair_splitting):.1e} mc^2")
print(f"largest difference of sectors = {sector_difference:.1e} mc^2")
print(f"larger mass replacing kx = {larger_mass:.6f} m")
print(f"larger-mass spectrum difference = {mass_difference:.1e} mc^2")
print(f"small-component weight, lowest level = {small_weights[0]:.6f}")
print(f"largest upper-part overlap in sector = {largest_overlap:.6f}")
print(f"anti-Hermitian difference of V+c*pi*X = {nonhermitian:.6f} mc^2")
print(f"lowest level without R = {no_factor:.8f} mc^2")
print(f"error without R = {no_factor-positive[0]:.4e} mc^2")
print(f"lowest level with free X = {free_X_level:.8f} mc^2")
print(f"error with free X = {free_X_level-positive[0]:.4e} mc^2")
print(f"other Riccati solution: norm = {other_norm:.4f}")
print(f"other solution: relative residual = {other_residual:.1e}")
print(f"other solution: lowest energy = {other_lowest:.6f} mc^2")
print(f"change on second grid = {grid_change:.1e} mc^2")
print(f"second grid: points = {n2}, period = {length2:.1f} hbar/(mc)")
print("Large-c tests use hbar=m=1 and fixed V, kx; energy unit is 1")
for i, cl in enumerate(large_c):
    print(f"c = {cl:.0f}: X-series error = {coupling_errors[i]:.4e}")
    print(f"c = {cl:.0f}: mean-energy error = {energy_errors[i]:.4e}")
    print(f"c = {cl:.0f}: h-series action error = {action_errors[i]:.4e}")
    print(f"c = {cl:.0f}: same without spin-orbit = "
          f"{no_spin_orbit_errors[i]:.4e}")
print(f"X-series error ratio = {coupling_ratio:.4f}")
print(f"mean-energy error ratio = {energy_ratio:.4f}")
print(f"h-series action error ratio = {action_ratio:.4f}")
print(f"ratio without spin-orbit = {no_spin_orbit_ratio:.4f}")
print("finished without a failed check")
```

Printed output:

```
Natural units: energy mc^2, length hbar/(mc), momentum mc
first well depth parameter = 0.600 mc^2
second well depth parameter = 0.300 mc^2
Gaussian width parameter = 1.500 hbar/(mc)
second well center = 2.250 hbar/(mc)
in-plane momentum = 0.500 mc
grid points = 91, period = 30.0 hbar/(mc)
potential minimum on grid = -0.631620 mc^2
top negative-energy level = -2.124458 mc^2
gap-inequality constant at midpoint = 0.684190 mc^2
Newton steps = 3
initial Riccati residual norm = 0.315219 mc^2
final Riccati residual norm = 8.4e-15 mc^2
X: Newton minus eigenvectors, norm = 6.1e-15
norm of X = 0.914919
norm of [X,V] = 0.321113 mc^2
residual with wrong commutator sign = 0.642226 mc^2
lowest exact level (double) = -0.29266317 mc^2
lowest exact level (double) = -149.5506 keV
next distinct level = -0.00387757 mc^2
lowest level from h = -0.29266317 mc^2
largest spectrum difference = 1.1e-12 mc^2
off-diagonal block norm = 6.2e-15 mc^2
splitting of lowest pair = 5.6e-15 mc^2
largest difference of sectors = 1.2e-14 mc^2
larger mass replacing kx = 1.118034 m
larger-mass spectrum difference = 3.0e-14 mc^2
small-component weight, lowest level = 0.088236
largest upper-part overlap in sector = 0.026421
anti-Hermitian difference of V+c*pi*X = 0.037445 mc^2
lowest level without R = -0.32138082 mc^2
error without R = -2.8718e-02 mc^2
lowest level with free X = -0.29411281 mc^2
error with free X = -1.4496e-03 mc^2
other Riccati solution: norm = 8.7082
other solution: relative residual = 3.5e-16
other solution: lowest energy = -2.651704 mc^2
change on second grid = 2.4e-11 mc^2
second grid: points = 125, period = 36.0 hbar/(mc)
Large-c tests use hbar=m=1 and fixed V, kx; energy unit is 1
c = 20: X-series error = 2.0092e-08
c = 20: mean-energy error = 4.6834e-08
c = 20: h-series action error = 6.3479e-07
c = 20: same without spin-orbit = 6.4334e-05
c = 40: X-series error = 6.3279e-10
c = 40: mean-energy error = 2.9248e-09
c = 40: h-series action error = 3.9840e-08
c = 40: same without spin-orbit = 1.6116e-05
X-series error ratio = 31.7519
mean-energy error ratio = 16.0125
h-series action error ratio = 15.9334
ratio without spin-orbit = 3.9919
finished without a failed check
```
